# The double logarithm in the bound-electron one-loop self-energy at order $\alpha(Z\alpha)^6$, part 1

(Sections cited here and not found follow in the later parts.)

An electron of mass $m$ is bound to a point nucleus of charge $Z$ and infinite mass. Units are $\hbar=c=1$ and $e^2=4\pi\alpha$, and the Coulomb potential energy is $V=-Z\alpha/r$. The one-loop self-energy shift of a state with quantum numbers $n,l,j$ is expanded for small $Z\alpha$ as

$$\Delta E=\frac{\alpha}{\pi}\frac{(Z\alpha)^4m}{n^3}\Big[A_{41}L+A_{40}+Z\alpha\,A_{50}+(Z\alpha)^2\big(A_{62}L^2+A_{61}L+A_{60}\big)+\dots\Big],\qquad L=\ln(Z\alpha)^{-2}.$$

The problem is to find $A_{62}$ for every state.

## (a) The integrand over the photon momentum

**Problem.** Write the self-energy in Coulomb gauge as an integral over $k=|\mathbf k|$, the modulus of the photon momentum. Decide which parts of the integrand can behave as $1/k$ for $(Z\alpha)^2m\ll k\ll m$.

**Solution.** Let $H_D=\boldsymbol\alpha\cdot\mathbf p+\beta m+V$, with reference state $\psi$ of energy $E_D$, and let the negative-energy states be filled. The shift is the energy of the system with $\psi$ occupied minus the energy with $\psi$ empty. The coupling to transverse photons is $-e\boldsymbol\alpha\cdot\mathbf A$, and in second order two things change when $\psi$ is occupied. The electron can emit a photon and pass to a positive-energy state $n_+$, with denominator $E_D-E_n-k$. The vacuum process in which a sea electron $n_-$ is lifted into $\psi$ with emission of a photon, which has denominator $-(E_D-E_n+k)$, is now forbidden by the Pauli principle and must be subtracted, so it enters with denominator $+(E_D-E_n+k)$. With $\delta_T^{ij}=\delta^{ij}-\hat k^i\hat k^j$ from the polarization sum,

$$\Delta E_T=e^2\!\int\!\frac{d^3k}{(2\pi)^32k}\,\delta_T^{ij}\,\langle\psi|\alpha^ie^{i\mathbf k\cdot\mathbf r}\Big[\frac{\Lambda_+}{E_D-H_D-k}+\frac{\Lambda_-}{E_D-H_D+k}\Big]\alpha^je^{-i\mathbf k\cdot\mathbf r}|\psi\rangle ,$$

where $\Lambda_\pm$ project on the positive and negative spectrum of $H_D$. The instantaneous interaction is $\frac{e^2}{2}\int\frac{d^3k}{(2\pi)^3k^2}\rho_{\mathbf k}^\dagger\rho_{\mathbf k}$. The exchange part of $\langle\rho^\dagger\rho\rangle$ sums $|\langle f|e^{-i\mathbf k\cdot\mathbf r}|i\rangle|^2$ over transitions from filled to empty states. Occupying $\psi$ adds the transitions $\psi\to n_+$ and removes $n_-\to\psi$. Here $n_+\ne\psi$. The direct part $|\langle\rho_{\mathbf k}\rangle|^2$ changes by a cross term between $\psi$ and the sea, which is vacuum polarization and does not belong here, and by $|\langle\psi|e^{-i\mathbf k\cdot\mathbf r}|\psi\rangle|^2$, which supplies the missing term $n_+=\psi$ of $\Lambda_+$. Hence

$$\Delta E_C=\frac{e^2}{2}\!\int\!\frac{d^3k}{(2\pi)^3k^2}\,\langle\psi|e^{i\mathbf k\cdot\mathbf r}(\Lambda_+-\Lambda_-)e^{-i\mathbf k\cdot\mathbf r}|\psi\rangle .$$

The total is $\Delta E_T+\Delta E_C-\delta m\langle\beta\rangle$, with a regulator far above $m$ that does not affect $k\ll m$.

The counterterm comes first. By the Hellmann–Feynman theorem $\langle\beta\rangle=\partial E_D/\partial m$, and $E_D$ is proportional to $m$ because $m$ is the only scale, so $\langle\beta\rangle=E_D/m$. The Dirac–Coulomb energy is a power series in $(Z\alpha)^2$, and $\delta m$ does not depend on $Z$. The counterterm contains no $L$.

For the instantaneous part, $e^{i\mathbf k\cdot\mathbf r}\mathbf p\,e^{-i\mathbf k\cdot\mathbf r}=\mathbf p-\mathbf k$, so the operator is $\operatorname{sign}(H_D-\boldsymbol\alpha\cdot\mathbf k)$. The sign function is $\frac1\pi\int d\eta\,(H+i\eta)^{-1}$ over a symmetric range of real $\eta$. The spectrum of $H_D$ stays a distance $E_0\approx m$ from zero, so $\|(H_D+i\eta)^{-1}\|\le(E_0^2+\eta^2)^{-1/2}$, while $\|\boldsymbol\alpha\cdot\mathbf k\|=k$. The geometric series in $\boldsymbol\alpha\cdot\mathbf k$ therefore converges for $k<E_0$. With $d^3k/k^2=dk\,d\Omega$ the integrand is a power series in $k$ with non-negative powers.

The $\Lambda_-$ term of $\Delta E_T$ has the same contour representation with the extra factor $(E_D+k-z)^{-1}$, where $z$ runs along the imaginary axis. That factor is analytic in $k$ for $|k|<E_D$, and the measure is $k\,dk\,d\Omega$. This is again a power series with non-negative powers.

Only the $\Lambda_+$ term is left. Its denominator $H_D-E_D+k$ is small for low-lying states, it has the scale $(Z\alpha)^2m$, and above that scale it can produce negative powers and logarithms of $k$. The coefficients of the power series found above still depend on $Z\alpha$. How many logarithms they can hold is settled in part (c).

## (b) The positive-energy part through relative order $(Z\alpha)^2$

**Problem.** Bring the positive-energy part to the form $\Delta E=-\frac{2\alpha}{3\pi}\int dk\,k\,P(k)$ and list every term of $P$ through relative order $(Z\alpha)^2$, counting $p\sim Z\alpha\,m$ and $k\sim(Z\alpha)^2m$.

**Solution.** A Foldy–Wouthuysen transformation is applied to electron and photon field together. Write $H=\beta m+O+\mathcal E$ with $O=\boldsymbol\alpha\cdot\boldsymbol\pi$, $\boldsymbol\pi=\mathbf p-e\mathbf A$, and $\mathcal E=V+H_\gamma$, where $H_\gamma$ is the free photon energy. Take $X=\beta O/2m$ and $e^XHe^{-X}=H+[X,H]+\frac12[X,[X,H]]+\dots$. Since $\beta O=-O\beta$,

$$[X,\beta m]=-O,\quad[X,O]=\frac{\beta O^2}{m},\quad\Big[X,\frac{\beta O^2}{m}\Big]=-\frac{O^3}{m^2},\quad\Big[X,-\frac{O^3}{m^2}\Big]=-\frac{\beta O^4}{m^3}.$$

The term $O$ cancels. The $O^2$ terms are $(1-\frac12)\beta O^2/m$. The $O^4$ terms are $(-\frac16+\frac1{24})\beta O^4/m^3=-\beta O^4/8m^3$, the first from three commutators on $O$ and the second from four on $\beta m$. With $Y=[O,\mathcal E]$, which anticommutes with $\beta$, one has $\frac12[X,[X,\mathcal E]]=\frac1{8m^2}(\beta O\beta Y-\beta Y\beta O)=-\frac1{8m^2}[O,Y]$. The odd remainder $O'=\beta Y/2m-O^3/3m^2$ enters the even part as $\beta O'^2/2m$, which is of relative order $(Z\alpha)^4$ both in the Hamiltonian and in the coupling to the photon, and is dropped.

Now $[O,V]=-i\boldsymbol\alpha\cdot\nabla V=ie\,\boldsymbol\alpha\cdot\mathbf E_C$ with $e\mathbf E_C=-\nabla V$. From $\partial_t\mathbf A=i[H_\gamma,\mathbf A]=-\mathbf E_\perp$ follows $[O,H_\gamma]=ie\,\boldsymbol\alpha\cdot\mathbf E_\perp$. So $Y=ie\,\boldsymbol\alpha\cdot\mathbf E$ with the total field. Using $\alpha^i\alpha^j=\delta^{ij}+i\epsilon^{ijk}\sigma^k$, one has $O^2=\pi^2-e\boldsymbol\sigma\cdot\mathbf B$ and $[\boldsymbol\alpha\cdot\boldsymbol\pi,\boldsymbol\alpha\cdot\mathbf E]=-i\nabla\cdot\mathbf E+i\boldsymbol\sigma\cdot(\boldsymbol\pi\times\mathbf E-\mathbf E\times\boldsymbol\pi)$, up to the state-independent number $[A^i,E^i]$. For $\beta=1$,

$$H_{FW}=m+H_\gamma+V+\frac{O^2}{2m}-\frac{O^4}{8m^3}-\frac{e\nabla\cdot\mathbf E}{8m^2}+\frac{e}{8m^2}\boldsymbol\sigma\cdot(\boldsymbol\pi\times\mathbf E-\mathbf E\times\boldsymbol\pi).$$

Set $m=1$. At $\mathbf A=0$, with $\nabla^2V=4\pi Z\alpha\,\delta^3(\mathbf r)$, this is $H+H_R$, where $H=p^2/2+V$ and

$$H_R=-\frac{p^4}{8}+\frac{\pi Z\alpha}{2}\delta^3(\mathbf r)+\frac{Z\alpha}{4r^3}\boldsymbol\sigma\cdot\mathbf L .$$

Terms quadratic in the photon field act in first order, have no small denominator, and give power series in $k$. The leading one, $e^2\mathbf A^2/2m$, is the low-energy form of the $\Lambda_-$ term. Terms linear in the field have the form $-e\,\mathbf j\cdot\mathbf A$. The leading current is of order $Z\alpha$, so currents through $(Z\alpha)^3$ are needed, with $\mathbf k\cdot\mathbf r\sim Z\alpha$:

1. $\mathbf p\,e^{\pm i\mathbf k\cdot\mathbf r}$ from $\pi^2/2$. The ordering is immaterial because $\delta_T^{ij}k^j=0$.
2. $\delta\mathbf j=-\mathbf p\,p^2/2$ from $-O^4/8$, whose linear term is $+\frac e8\{p^2,2\mathbf p\cdot\mathbf A\}$. It is of order $(Z\alpha)^3$, so its exponential is set to one.
3. The magnetic current $\pm\frac i2\boldsymbol\sigma\times\mathbf k\,(1\pm i\mathbf k\cdot\mathbf r)$ from $-e\boldsymbol\sigma\cdot\mathbf B/2$, of orders $(Z\alpha)^2$ and $(Z\alpha)^3$.
4. The spin–orbit current $\frac14\boldsymbol\sigma\times\nabla V$, from $-e\mathbf A$ in $\frac14\boldsymbol\sigma\cdot\nabla V\times\boldsymbol\pi$, of order $(Z\alpha)^3$.
5. A current of magnitude $\frac k4\,\boldsymbol\sigma\times\mathbf p$ from $\mathbf E_\perp$ in the last term, of order $(Z\alpha)^3$.

The term $\{p^2,\boldsymbol\sigma\cdot\mathbf B\}$ is of order $(Z\alpha)^4$, and $\nabla\cdot\mathbf E_\perp=0$. Second-order perturbation theory gives

$$\Delta E=-4\pi\alpha\!\int\!\frac{k^2dk\,d\Omega}{(2\pi)^32k}\,\delta_T^{ij}\Big\langle j^{i\dagger}\frac1{H'-E'+k}j^j\Big\rangle=-\frac{2\alpha}{3\pi}\int dk\,k\,P,\qquad P=\frac32\,\overline{\delta_T^{ij}\Big\langle j^{i\dagger}\frac1{H'-E'+k}j^j\Big\rangle},$$

where $H'=H+H_R$, $E'=E+E_1$, the bar is the average over $\hat{\mathbf k}$, and the prefactor is $4\pi\alpha\cdot4\pi/(16\pi^3)=\alpha/\pi$ times $\frac23$. For excited states the poles at small $k$ are taken as principal values.

Atomic units are used from here on: lengths in $1/(Z\alpha m)$, energies in $(Z\alpha)^2m$, $\kappa=k/(Z\alpha)^2m$. Then $V=-1/r$, $E=-1/2n^2$, the photon momentum is $Z\alpha\,\kappa\,\hat{\mathbf k}$, and $H_R$ carries the factor $(Z\alpha)^2$, which is taken out of it below. With $h=H-E$, $G=(h+\kappa)^{-1}$ and the Schrödinger state $\phi$,

$$P=P_0(\kappa)+(Z\alpha)^2P_1(\kappa),\qquad P_0=\langle p^iGp^i\rangle,\qquad k\,dk=(Z\alpha)^4\kappa\,d\kappa ,$$

because $\overline{\delta_T^{ij}}=\frac23\delta^{ij}$.

The retardation terms follow from $e^{i\mathbf k\cdot\mathbf r}Ge^{-i\mathbf k\cdot\mathbf r}=(h+\kappa+\Delta)^{-1}=G-G\Delta G+G\Delta G\Delta G-\dots$ with $\Delta=-Z\alpha\,\kappa\,\hat{\mathbf k}\cdot\mathbf p+(Z\alpha)^2\kappa^2/2$. The term of first order in $Z\alpha$ is odd in $\hat{\mathbf k}$ and averages to zero. For the second order, isotropy gives $\overline{\hat k^a\hat k^b}=\delta^{ab}/3$ and $\overline{\hat k^i\hat k^j\hat k^a\hat k^b}=(\delta^{ij}\delta^{ab}+\delta^{ia}\delta^{jb}+\delta^{ib}\delta^{ja})/15$, the $15=9+3+3$ being fixed by contracting $ij$ and $ab$. Since $\frac32(\frac13-\frac1{15})=\frac25$ and $\frac32\cdot\frac1{15}=\frac1{10}$,

$$T^{ijab}=\tfrac32\,\overline{\delta_T^{ij}\hat k^a\hat k^b}=\tfrac25\delta^{ij}\delta^{ab}-\tfrac1{10}\big(\delta^{ia}\delta^{jb}+\delta^{ib}\delta^{ja}\big).$$

Let $\delta\phi$ be the first-order change of $\phi$ under $H_R$, and use $\delta G=-G(H_R-E_1)G$. The five terms of $P_1$ built on the convection current are

$$a_1=-\frac{\kappa^2}{2}\langle p^iG^2p^i\rangle,\qquad a_2=\kappa^2T^{ijab}\langle p^iGp^aGp^bGp^j\rangle,\qquad b=-\langle p^ip^2Gp^i\rangle,$$

$$c_1=2\langle\delta\phi|p^iGp^i|\phi\rangle,\qquad c_2=-\langle p^iG(H_R-E_1)Gp^i\rangle .$$

The term $a_1$ is the recoil of the electron against the photon, $a_2$ is the Doppler term in second order, and $b$ is twice the cross term of $\delta\mathbf j$ with $\mathbf p$.

The spin currents contribute in two ways. The unretarded magnetic current acts on $\phi$ with $\boldsymbol\sigma$ alone, which commutes with $H$, so $G\to1/\kappa$. Its square gives $(\boldsymbol\sigma\times\mathbf k)^2=3k^2-k^2=2k^2$ and $P_1\ni\frac32\cdot\frac{2\kappa^2}{4}\cdot\frac1\kappa=\frac34\kappa$. Its cross term with $\mathbf p\,(\mathbf k\cdot\mathbf r)$ is likewise $\kappa$ times a constant. Both are polynomials. What remains are the cross terms of $\mathbf p$ with the retarded magnetic current, the spin–orbit current and the $\mathbf E_\perp$ current, together with the spin–orbit part of $H_R$ in $c_1$ and $c_2$. Each is linear in $\boldsymbol\sigma$ and, after the average over $\hat{\mathbf k}$, is a scalar $\boldsymbol\sigma\cdot\mathbf N$ with $\mathbf N$ an orbital vector operator. A vector operator has no matrix element within $l=0$, so for S states all of these vanish.

## (c) From the integrand to $A_{62}$

**Problem.** Suppose that at large $\kappa$ the function $P_1$ contains the term $(C/n^3)\ln\kappa/\kappa^2$. Express $A_{62}$ through $C$, and argue that nothing else produces $L^2$ at order $\alpha(Z\alpha)^6$.

**Solution.** Split the $k$ integral at $\epsilon$ with $(Z\alpha)^2\ll\epsilon\ll1$ in units of $m$, and let $Z\alpha\to0$ at fixed $\epsilon$. Below $\epsilon$ the upper limit is $\kappa_\epsilon=\epsilon/(Z\alpha)^2$, with $\ln\kappa_\epsilon=L+\ln\epsilon$. The function $P_1$ depends on $\kappa$ alone, so

$$-\frac{2\alpha}{3\pi}(Z\alpha)^6\int^{\kappa_\epsilon}\!d\kappa\,\kappa P_1\ \ni\ -\frac{2\alpha}{3\pi}\frac{(Z\alpha)^6}{n^3}\,\frac C2\,(L+\ln\epsilon)^2 .$$

The region $\kappa\sim1$ adds a pure number. A term $1/\kappa^2$ without logarithm gives one power of $L$. Other powers of $\kappa$ give powers of $\kappa_\epsilon$ that belong to other orders in $Z\alpha$. A term $\ln\kappa/\kappa^3$ in $P_0$ integrates to $-(\ln\kappa_\epsilon+1)/\kappa_\epsilon$, which is of order $(Z\alpha)^6L/\epsilon$ in the energy and has a single $L$. Higher terms $P_2,\dots$ reach order $(Z\alpha)^6$ only multiplied by positive powers of $\epsilon$, and $A_{62}$ does not depend on $\epsilon$.

It remains to bound the logarithms from $k>\epsilon$ and from the coefficients of the power series in part (a). The following is a power-counting argument, not a rigorous estimate. In these contributions every energy denominator is at least of order $\epsilon m$, so the kernel between the two wave functions has a range $\ell\lesssim1/(m\sqrt\epsilon)$ that does not depend on $Z\alpha$. A logarithm of $Z\alpha$ can come only from the window $\ell\ll r\ll1/(Z\alpha m)$, in which the integrand is a sum of powers of $r$ and of $\ln r$. For an S state it carries $|\phi(0)|^2\propto(Z\alpha)^3$, which leaves three powers of $Z\alpha$. One logarithm arises from a term $r^{-3}d^3r$, or from $\ln r$ multiplying a term concentrated at $r\lesssim\ell$. Two logarithms need $r^{-3}\ln r$, or a concentrated term times $\ln^2r$. Each $\ln r$ comes from the Dirac behaviour $r^{\gamma-1}$ with $\gamma=\sqrt{1-(Z\alpha)^2}$ and costs $(Z\alpha)^2$. The second possibility costs four powers and is excluded. The first leaves one power of $Z\alpha$ for a spherically symmetric $r^{-3}$ term, which must be two derivatives of $Z\alpha/r$ or four derivatives of the cusp $Z\alpha\,r$. Both vanish away from the origin, because $\nabla^2(1/r)=0$ and $\nabla^2\nabla^2r=\nabla^2(2/r)=0$ there. For $l\ge1$ the density near the origin is $(Z\alpha)^{2l+3}r^{2l}$, which leaves at most one power of $Z\alpha$, too few for a $\ln r$, so two logarithms cannot arise. These regions therefore give at most one $L$, whose coefficient contains the $\ln\epsilon$ that cancels the cross term $2L\ln\epsilon$ above. Comparison with the definition gives

$$A_{62}=-\frac23\cdot\frac C2=-\frac C3 .$$

The double logarithm is the area of a triangle. The photon energy runs logarithmically from $(Z\alpha)^2m$ to $m$, and at each $k$ a second logarithm, which part (d) traces to the electron coordinate, has a range that grows with $k$.

The search for $A_{62}$ is reduced to the positive-energy integrand: $A_{62}=-C/3$, where $C/n^3$ is the coefficient of $\ln\kappa/\kappa^2$ in $P_1$ at large $\kappa$, and a power-counting argument excludes other sources of $L^2$. It remains to find $C$, first for S states and then for $l\ge1$.
